**Counting states on a Haldane torus pierced by magnetic flux**

The program tests the relation ΔN = C N_Φ for electrons of charge −e with the chemical potential μ in the gap. Here ΔN is the change in the number of states below μ, C is the Chern number of the lower band, and N_Φ is the flux through the torus surface in units of h/e. It asserts that C, obtained from Bloch-state overlaps, agrees with the state count from real-space diagonalization for several torus sizes and fluxes, and that the drift found from the time-dependent Schrödinger equation is −C cells per cycle to within 0.01. It also asserts that flux through the holes leaves the number unchanged, that a trivial band gives zero, and that reversing the Haldane phase reverses the sign. On a continuous path with a compensating flux string, it asserts the flux pattern, the bulk density gain and the localization of the level that crosses μ. For 18 × 18 cells, the output shows 324 states below μ without flux and 325 with one quantum, with the crossing at 0.503 of a quantum. Further printed results show up to what field the count at fixed μ follows the law before the gap shifts away from μ, what happens with μ inside a band, and how temperature reduces the mean change.

## Program and output

```python
# Result under test: for a Haldane-model torus with the chemical potential mu in
# the gap, a uniform field with n_flux flux quanta h/e through the SURFACE changes
# the number of occupied states by dN = C * n_flux (electron charge -e).
# C = (1/2pi) * integral of the Berry curvature of the filled band,
# with A_i = i<u|d_i u>.  Energies are in units of the hopping t1.
# Sites: sublattice A at m1*a1 + m2*a2, sublattice B shifted by (a1 + a2)/3.
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import expit

T1, T2, PHASE, MASS, MU = 1.0, 0.2, np.pi / 2, 0.3, 0.0
TURNS = ((1, 0), (-1, 1), (0, -1))   # second-neighbour hops of equal chirality


def bloch(th1, th2, phase=PHASE, mass=MASS):
    """2x2 Bloch Hamiltonian; th_i = k.a_i."""
    th1, th2 = np.broadcast_arrays(th1, th2)
    h = np.zeros(th1.shape + (2, 2), complex)
    h[..., 1, 0] = -T1 * (1 + np.exp(1j * th1) + np.exp(1j * th2))
    h[..., 0, 1] = np.conj(h[..., 1, 0])
    h[..., 0, 0] = mass
    h[..., 1, 1] = -mass
    for d1, d2 in TURNS:
        kb = d1 * th1 + d2 * th2
        h[..., 0, 0] += 2 * T2 * np.cos(phase - kb)
        h[..., 1, 1] += 2 * T2 * np.cos(phase + kb)
    return h


def chern(phase=PHASE, mass=MASS, n=36):
    """Chern number of the lower band from gauge-invariant link products."""
    th = 2 * np.pi * np.arange(n) / n
    u = np.linalg.eigh(bloch(th[:, None], th[None, :], phase, mass))[1][..., 0]
    u1, u2 = np.roll(u, -1, 0), np.roll(u, -1, 1)
    u12 = np.roll(u1, -1, 1)

    def link(a, b):
        return np.sum(a.conj() * b, axis=-1)
    loop = link(u, u1) * link(u1, u12) * link(u12, u2) * link(u2, u)
    return -np.sum(np.angle(loop)) / (2 * np.pi)


def site(L, m1, m2, s):
    return 2 * ((m1 % L) * L + m2 % L) + s


def torus(L, flux, phase=PHASE, mass=MASS, twist=(0.0, 0.0)):
    """Real-space Hamiltonian; flux = surface flux in units of h/e.
    For non-integer flux the gauge seams leave a string of flux -flux."""
    phi = flux / L**2
    bonds = [(0, 1, 0, 0, -T1), (0, 1, -1, 0, -T1), (0, 1, 0, -1, -T1)]
    for d1, d2 in TURNS:
        bonds.append((0, 0, d1, d2, T2 * np.exp(1j * phase)))
        bonds.append((1, 1, d1, d2, T2 * np.exp(-1j * phase)))
    h = np.zeros((2 * L * L, 2 * L * L), complex)
    for m1 in range(L):
        for m2 in range(L):
            for s, p, d1, d2, amp in bonds:
                x1, x2 = m1 + s / 3, m2 + s / 3
                y1, y2 = m1 + d1 + p / 3, m2 + d2 + p / 3
                n1, n2 = (m1 + d1) // L, (m2 + d2) // L
                arg = -2 * np.pi * phi * 0.5 * (x1 + y1) * (y2 - x2)
                arg += 2 * np.pi * phi * L * n1 * y2
                arg += twist[0] * n1 + twist[1] * n2
                h[site(L, m1 + d1, m2 + d2, p), site(L, m1, m2, s)] += (
                    amp * np.exp(1j * arg))
    h = h + h.conj().T
    h[np.diag_indices(2 * L * L)] += np.tile([mass, -mass], L * L)
    return h


def levels(L, flux, **kw):
    return np.linalg.eigvalsh(torus(L, flux, **kw))


def count(energies, mu=MU):
    return int(np.sum(energies < mu))


def hexagon_excess(L, flux):
    """Flux through each hexagon (units h/e) minus the uniform value."""
    h = torus(L, flux)
    ring = ((1, 1, 0), (0, 1, 1), (0, 1, 0), (0, 0, 1), (1, 0, 0), (1, 0, 1))
    out = []
    for m1 in range(L):
        for m2 in range(L):
            ids = [site(L, m1 + a, m2 + b, s) for a, b, s in ring]
            prod = 1.0 + 0j
            for i in range(6):
                prod *= h[ids[(i + 1) % 6], ids[i]]
            value = -np.angle(prod) / (2 * np.pi) - flux / L**2
            out.append((value + 0.5) % 1 - 0.5)
    return np.array(out)


def pumped_displacement(total_time=80.0, steps=1600, n=48):
    """Mean displacement along a1 (cells) while th2 is driven from 0 to 2 pi,
    from the time-dependent Schroedinger equation (hbar = 1)."""
    th1 = 2 * np.pi * np.arange(n) / n
    psi = np.linalg.eigh(bloch(th1, 0.0))[1][..., 0]
    dt, eps, shift = total_time / steps, 1e-4, 0.0
    for j in range(steps):
        s = (j + 0.5) / steps
        th2 = 2 * np.pi * s - np.sin(2 * np.pi * s)
        e, v = np.linalg.eigh(bloch(th1, th2))
        half = np.einsum('kab,kb,kcb->kac', v, np.exp(-0.5j * e * dt), v.conj())
        psi = np.einsum('kab,kb->ka', half, psi)
        vel = (bloch(th1 + eps, th2) - bloch(th1 - eps, th2)) / (2 * eps)
        shift += dt * np.mean(
            np.einsum('ka,kab,kb->k', psi.conj(), vel, psi).real)
        psi = np.einsum('kab,kb->ka', half, psi)
    return shift


# Band structure, Chern number and the transverse drift of a filled band
grid = 2 * np.pi * np.arange(120) / 120
bands = np.linalg.eigvalsh(bloch(grid[:, None], grid[None, :]))
lower_top, upper_bottom = bands[..., 0].max(), bands[..., 1].min()
assert lower_top < MU < upper_bottom
c_raw = chern()
C = int(round(c_raw))
assert abs(c_raw - C) < 1e-8 and abs(C) == 1
drift = pumped_displacement()
assert abs(drift + C) < 1e-2

print(f"t1 = {T1}, t2 = {T2} t1, Haldane phase = {PHASE/np.pi:.2f} pi")
print(f"sublattice energy = {MASS} t1, mu = {MU} t1")
print(f"band edges: {lower_top:.4f} and {upper_bottom:.4f} t1")
print(f"gap = {upper_bottom - lower_top:.4f} t1")
print(f"Chern number of lower band = {c_raw:.6f}")
print(f"drift along a1 in one cycle of k.a2 = {drift:.5f} cells")

# Real-space torus: agreement with Bloch bands, then uniform surface flux
L = 18
th = 2 * np.pi * np.arange(L) / L
e0, e1 = levels(L, 0), levels(L, 1)
ek = np.sort(np.linalg.eigvalsh(bloch(th[:, None], th[None, :])).ravel())
assert np.allclose(e0, ek, atol=1e-9)
N0, N1 = count(e0), count(e1)
assert N0 == L * L and N1 - N0 == C
print(f"torus {L} x {L} cells, total states = {len(e0)}")
print(f"occupied states, no flux = {N0}; one quantum = {N1}")
print(f"states above mu, no flux = {len(e0)-N0}; one quantum = {len(e1)-N1}")
print(f"levels next to mu, one quantum: {e1[N1-1]:.4f}, {e1[N1]:.4f} t1")
for size in (6, 9, 12):
    base = count(levels(size, 0))
    change = [count(levels(size, n)) - base for n in (-2, -1, 1, 2)]
    assert change == [C * n for n in (-2, -1, 1, 2)]
    print(f"L = {size}: dN for -2, -1, 1, 2 quanta = {change}")

# Flux through the holes only (boundary twists) leaves the number unchanged
hole = [count(levels(12, 0, twist=(a, b))) - 144
        for a, b in ((np.pi / 2, 0), (np.pi, 0), (np.pi, np.pi), (2 * np.pi, 0))]
assert hole == [0, 0, 0, 0]
print(f"dN for hole flux 1/4, 1/2, (1/2,1/2), 1 quantum = {hole}")

# Controls: trivial insulator and reversed Haldane phase
for name, phase, mass in (("trivial, sublattice energy 1.5 t1", PHASE, 1.5),
                          ("reversed Haldane phase", -PHASE, MASS)):
    c = int(round(chern(phase, mass)))
    dn = (count(levels(12, 1, phase=phase, mass=mass))
          - count(levels(12, 0, phase=phase, mass=mass)))
    assert dn == c and c == (0 if mass > 1 else -C)
    print(f"{name}: C = {c}, dN = {dn}")

# Continuous path: uniform flux f plus a string -f through one hexagon
f_test = 0.3
excess = hexagon_excess(L, f_test)
odd = np.abs(excess) > 1e-8
assert odd.sum() == 1 and abs(excess[odd][0] + f_test) < 1e-8
assert np.max(np.abs(hexagon_excess(L, 1))) < 1e-8
print(f"string: hexagons off uniform flux = {odd.sum()}, "
      f"excess = {excess[odd][0]:.3f} quanta at f = {f_test}")
m1, m2 = np.meshgrid(np.arange(L), np.arange(L), indexing="ij")
distance = np.full((L, L), np.inf)
for i in (-1, 0, 1):
    for j in (-1, 0, 1):
        d1, d2 = m1 + 0.5 + i * L, m2 + 0.5 + j * L
        distance = np.minimum(distance, np.sqrt(d1**2 + d2**2 + d1 * d2))
distance = distance.ravel()

vec = np.linalg.eigh(torus(L, f_test))[1][:, :N0]
gain = np.sum(np.abs(vec)**2, axis=1).reshape(-1, 2).sum(axis=1) - 1
far = distance > 7
far_gain = gain[far].mean()
string_charge = np.sum(gain[~far] - far_gain)
assert abs(far_gain * L**2 / f_test - C) < 0.03
print(f"fixed N, f = {f_test}: far density gain = {far_gain:.4e} per cell")
print(f"C f / (number of cells) = {C * f_test / L**2:.4e} per cell")
print(f"far gain * cells / f = {far_gain * L**2 / f_test:.4f}")
print(f"number bound near the string = {string_charge:.4f} electrons")

index = N0 if C > 0 else N0 - 1
for f in (0.0, 0.25, 0.5, 0.75, 1.0):
    e = levels(L, f)
    print(f"f = {f:.2f}: N = {count(e)}, moving level = {e[index]:.4f} t1")
f_cross = brentq(lambda f: levels(L, f)[index] - MU, 0.0, 1.0, xtol=1e-4)
state = np.linalg.eigh(torus(L, f_cross))[1][:, index]
weight = np.sum((np.abs(state)**2).reshape(-1, 2).sum(axis=1)[distance < 4])
assert weight > 0.8
print(f"level crosses mu at f = {f_cross:.3f}")
print(f"its weight within 4 lattice constants of string = {weight:.4f}")

# Limits of the law: strong field, mu inside a band, temperature
small = 8
for sign in (1, -1):
    held = 0
    while held < 32 and (count(levels(small, sign * (held + 1))) - small**2
                         == C * sign * (held + 1)):
        held += 1
    assert held >= 1
    print(f"L = {small}, field sign {sign:+d}: law holds at fixed mu up to {held} quanta "
          f"({held / small**2:.3f} per cell; scan ends at 32)")
mu_band = -2.0
inside = [count(levels(12, n), mu_band) - count(levels(12, 0), mu_band)
          for n in (1, 2, 3, 4)]
print(f"mu = {mu_band} t1 in band, L = 12: dN for 1-4 quanta = {inside}")
for kT in (0.05, 0.1, 0.2):
    dn = np.sum(expit(-(e1 - MU) / kT)) - np.sum(expit(-(e0 - MU) / kT))
    print(f"kT = {kT} t1: thermal mean dN for one quantum = {dn:.5f}")

slope = C * constants.e / constants.h
print(f"flux quantum h/e = {constants.h / constants.e:.6e} Wb")
print(f"Streda slope C e/h = {slope * 1e-4:.5e} cm^-2 per T")
print("ALL CHECKS PASSED")
```

It prints:

```
t1 = 1.0, t2 = 0.2 t1, Haldane phase = 0.50 pi
sublattice energy = 0.3 t1, mu = 0.0 t1
band edges: -0.7392 and 0.7392 t1
gap = 1.4785 t1
Chern number of lower band = 1.000000
drift along a1 in one cycle of k.a2 = -1.00058 cells
torus 18 x 18 cells, total states = 648
occupied states, no flux = 324; one quantum = 325
states above mu, no flux = 324; one quantum = 323
levels next to mu, one quantum: -0.7334, 0.7560 t1
L = 6: dN for -2, -1, 1, 2 quanta = [-2, -1, 1, 2]
L = 9: dN for -2, -1, 1, 2 quanta = [-2, -1, 1, 2]
L = 12: dN for -2, -1, 1, 2 quanta = [-2, -1, 1, 2]
dN for hole flux 1/4, 1/2, (1/2,1/2), 1 quantum = [0, 0, 0, 0]
trivial, sublattice energy 1.5 t1: C = 0, dN = 0
reversed Haldane phase: C = -1, dN = -1
string: hexagons off uniform flux = 1, excess = -0.300 quanta at f = 0.3
fixed N, f = 0.3: far density gain = 9.2591e-04 per cell
C f / (number of cells) = 9.2593e-04 per cell
far gain * cells / f = 1.0000
number bound near the string = -0.3000 electrons
f = 0.00: N = 324, moving level = 0.7392 t1
f = 0.25: N = 324, moving level = 0.5979 t1
f = 0.50: N = 324, moving level = 0.0078 t1
f = 0.75: N = 325, moving level = -0.5760 t1
f = 1.00: N = 325, moving level = -0.7334 t1
level crosses mu at f = 0.503
its weight within 4 lattice constants of string = 0.9985
L = 8, field sign +1: law holds at fixed mu up to 17 quanta (0.266 per cell; scan ends at 32)
L = 8, field sign -1: law holds at fixed mu up to 17 quanta (0.266 per cell; scan ends at 32)
mu = -2.0 t1 in band, L = 12: dN for 1-4 quanta = [-3, -3, -4, -5]
kT = 0.05 t1: thermal mean dN for one quantum = 1.00000
kT = 0.1 t1: thermal mean dN for one quantum = 0.99841
kT = 0.2 t1: thermal mean dN for one quantum = 0.92978
flux quantum h/e = 4.135668e-15 Wb
Streda slope C e/h = 2.41799e+10 cm^-2 per T
ALL CHECKS PASSED
```
